# Highest Electric Field versus First Avalanche: Comparing Ionization Integrals: a numerical check

```python
"""
Result under test: avalanche starts on the first carrier path whose ionization
integral reaches one, which need not be the path with the highest field.
Compared: a broad planar junction and a small cylindrical ring corner, with
illustrative round parameters that are not a fit to 4H-SiC, so the voltages and the
window in f do not describe that material.
Symbols: alpha = a*exp(-b/E), ionization coefficient; g = q*N/eps, field slope;
A = integral of the hole coefficient along a path; A_star = its breakdown value;
R = corner radius; rd = outer depletion radius; f = ring voltage / total voltage.
Internal units: micrometre and volt (100 V/um = 1 MV/cm).
Path coordinate starts at the p side: electrons move up it, holes move down it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import expn

a_p, a_n, b0 = 300.0, 50.0, 1700.0       # 1/um, 1/um, V/um
donors_cm3, eps_r, layer_um = 1e16, 10.0, 20.0
R0, f0 = 0.5, 1.0 / 7.0
g = const.e * donors_cm3 * 1e6 / (eps_r * const.epsilon_0) * 1e-12
kappa = a_n / a_p
A_star = np.log(1 / kappa) / (1 - kappa)


def planar_A(Em, b=b0):
    return quad(lambda s: a_p * np.exp(-b / (Em - g * s)), 0, Em / g,
                epsabs=1e-11, limit=300)[0]


def corner_voltage(rd, R):
    return g / 2 * (rd**2 * np.log(rd / R) - (rd**2 - R**2) / 2)


def corner_edge(V, R):
    return brentq(lambda rd: corner_voltage(rd, R) - V, R * (1 + 1e-9), R + 100)


def corner_field(r, rd):
    return g / 2 * (rd**2 / r - r)


def corner_A(V, R, b=b0):
    rd = corner_edge(V, R)
    return quad(lambda r: a_p * np.exp(-b / corner_field(r, rd)), R, rd,
                epsabs=1e-11, limit=300)[0]


def generation_matrix(edges, field, an, bn, ap, bp):
    """Mean number of direct offspring pairs, by place, of a pair born in a cell."""
    mid, width = (edges[1:] + edges[:-1]) / 2, np.diff(edges)
    E = field(mid)
    wn, wp = an * np.exp(-bn / E) * width, ap * np.exp(-bp / E) * width
    n = len(mid)
    K = (np.triu(np.ones((n, n)), 1) * wn + np.tril(np.ones((n, n)), -1) * wp
         + np.diag((wn + wp) / 2))
    return K, wn, wp


def gains(K, wn, wp):
    progeny = np.linalg.solve(np.eye(len(wn)) - K, np.ones(len(wn)))
    return 1 + wn @ progeny, 1 + wp @ progeny


def radius_of_spectrum(K):
    return np.max(np.abs(np.linalg.eigvals(K)))


def corner_matrix(V, R, cells=400):
    rd = corner_edge(V, R)
    return generation_matrix(np.geomspace(R, rd, cells + 1),
                             lambda r: corner_field(r, rd), a_n, b0, a_p, b0)


# General ionization integrals, unequal b, against explicit counting of progeny
Em_t, bn_t, bp_t = 260.0, 1900.0, 1600.0
W_t = Em_t / g
K, wn, wp = generation_matrix(np.linspace(0, W_t, 601), lambda s: Em_t - g * s,
                              a_n, bn_t, a_p, bp_t)
Mn_count, Mp_count = gains(K, wn, wp)
s = np.linspace(0, W_t, 20001)
E_s = np.maximum(Em_t - g * s, 1e-3 * Em_t)
an_s, ap_s = a_n * np.exp(-bn_t / E_s), a_p * np.exp(-bp_t / E_s)
phi = cumulative_trapezoid(an_s - ap_s, s, initial=0)
Jn = trapezoid(an_s * np.exp(-phi), s)
Jp = trapezoid(ap_s * np.exp(phi[-1] - phi), s)
assert abs(Mn_count * (1 - Jn) - 1) < 2e-3
assert abs(Mp_count * (1 - Jp) - 1) < 2e-3
assert abs((1 - Jp) - np.exp(phi[-1]) * (1 - Jn)) < 1e-6

# Planar junction at breakdown
Em = brentq(lambda x: planar_A(x) - A_star, 100, 600)
W, V_planar = Em / g, Em**2 / (2 * g)
t = b0 / Em
A_closed = a_p / g * (Em * np.exp(-t) - b0 * expn(1, t))
assert abs(A_closed / planar_A(Em) - 1) < 1e-7
assert abs(quad(lambda x: Em - g * x, 0, W)[0] / V_planar - 1) < 1e-9
assert W < layer_um
K, wn, wp = generation_matrix(np.linspace(0, W, 401), lambda x: Em - g * x,
                              a_n, b0, a_p, b0)
rho_planar = radius_of_spectrum(K)
assert abs(rho_planar - 1) < 2e-3

# Ring corner at the same total voltage
V_ring = f0 * V_planar
rd = corner_edge(V_ring, R0)
E_corner = corner_field(R0, rd)
sol = solve_ivp(lambda r, y: [-g - y[0] / r, y[0]], (rd, R0), [0.0, V_ring],
                rtol=1e-10, atol=1e-9)
assert abs(sol.y[0, -1] / E_corner - 1) < 1e-6
assert abs(sol.y[1, -1]) < 1e-4 * V_ring
A_corner = corner_A(V_ring, R0)
alpha_planar, alpha_corner = a_p * np.exp(-b0 / Em), a_p * np.exp(-b0 / E_corner)
A_bound = alpha_corner * E_corner * R0 / b0
assert 0.85 * A_bound < A_corner < A_bound
K, wn, wp = corner_matrix(V_ring, R0)
rho_corner = radius_of_spectrum(K)
Mp_corner = gains(K, wn, wp)[1]
Jp_corner = (1 - np.exp(-(1 - kappa) * A_corner)) / (1 - kappa)
assert abs(Mp_corner * (1 - Jp_corner) - 1) < 2e-3
assert E_corner > Em and rho_corner < 1 and A_corner < A_star

# Corner's own breakdown and the window of ring fractions


def corner_breakdown(R):
    V = brentq(lambda v: corner_A(v, R) - A_star, 20, 4000)
    return V, corner_field(R, corner_edge(V, R))


V_corner_bd, E_corner_bd = corner_breakdown(R0)
assert abs(radius_of_spectrum(corner_matrix(V_corner_bd, R0)[0]) - 1) < 2e-3
f_high = V_corner_bd / V_planar
f_low = corner_voltage(np.sqrt(R0**2 + 2 * Em * R0 / g), R0) / V_planar
for f in (0.9 * f_low, 1.1 * f_low, 0.9 * f_high, 1.1 * f_high):
    peak = corner_field(R0, corner_edge(f * V_planar, R0))
    assert (peak > Em) == (f > f_low)
    rho = radius_of_spectrum(corner_matrix(f * V_planar, R0)[0])
    assert (rho > 1) == (f > f_high)
assert f_low < f0 < f_high

# Exchange rule between length and field, from the leading end-point estimate
E_rule = brentq(lambda x: np.log((Em**2 / (b0 * g)) / (x * R0 / b0))
                - b0 * (1 / Em - 1 / x), Em, 2000)
assert abs(E_rule / E_corner_bd - 1) < 0.10

radii = (0.25, 0.5, 1.0, 2.0)
table = [corner_breakdown(R) for R in radii]
assert all(table[i][0] < table[i + 1][0] for i in range(3))
assert all(table[i][1] > table[i + 1][1] for i in range(3))

# Rough scales of neglected effects. E_sheet leaves out the flux that converges on
# the corner, where the same charge can raise the field several times as much.
length_planar, length_corner = A_star / alpha_planar, A_corner / alpha_corner
threshold_eV = 5.0
dead_planar, dead_corner = threshold_eV / Em * 1e3, threshold_eV / E_corner * 1e3
gap_eV, mass_ratio = 3.2, 0.3
gap, mass = gap_eV * const.e, mass_ratio * const.m_e
force = const.e * E_corner * 1e6
# energy = gap*sin(u)^2 removes the square-root end points of the decay constant
action = 2 / force * quad(lambda u: np.sqrt(2 * mass * gap) / const.hbar
                          * np.sin(u) * np.cos(u) * 2 * gap * np.sin(u)
                          * np.cos(u), 0, np.pi / 2, epsabs=0)[0]
action_closed = np.pi * np.sqrt(mass) * gap**1.5 / (2**1.5 * const.hbar * force)
assert abs(action / action_closed - 1) < 1e-8
sheet_cm2 = 1e12
E_sheet = const.e * sheet_cm2 * 1e4 / (eps_r * const.epsilon_0) * 1e-6
hot = 1.05
Em_hot = brentq(lambda x: planar_A(x, hot * b0) - A_star, 100, 700)
V_hot = Em_hot**2 / (2 * g)
A_hot = corner_A(f0 * V_hot, R0, hot * b0)
assert A_hot < A_star and Em_hot / g < layer_um
A_aniso = corner_A(V_ring, R0, 0.8 * b0)
flip = brentq(lambda x: corner_A(V_ring, R0, x * b0) - A_star, 0.3, 1.0)
assert A_aniso < A_star

print(f"hole coefficient a_p = {a_p*1e4:.1e} /cm, electron a_n = {a_n*1e4:.1e} /cm")
print(f"common b = {b0/100:.1f} MV/cm; ratio kappa = {kappa:.4f}")
print(f"donors = {donors_cm3:.1e} /cm3, relative permittivity = {eps_r:.1f}")
print(f"drift layer = {layer_um:.1f} um, corner radius = {R0:.2f} um")
print(f"field slope g = {g/100:.4f} MV/cm per um")
print(f"breakdown value A_star = {A_star:.4f}")
print(f"test profile, counted gains: electrons {Mn_count:.4f}, holes {Mp_count:.4f}")
print(f"test profile, integral gains: electrons {1/(1-Jn):.4f}, holes {1/(1-Jp):.4f}")
print(f"planar breakdown voltage = {V_planar:.1f} V")
print(f"planar peak field = {Em/100:.3f} MV/cm, depletion width = {W:.2f} um")
print(f"planar largest eigenvalue at breakdown = {rho_planar:.4f}")
print(f"ring fraction f = {f0:.4f}, ring voltage = {V_ring:.1f} V")
print(f"corner depletion radius = {rd:.3f} um")
print(f"corner peak field = {E_corner/100:.3f} MV/cm, over planar = {E_corner/Em:.3f}")
print(f"peak hole coefficient: planar {alpha_planar:.3f}, corner {alpha_corner:.3f} /um")
print(f"effective length A/alpha: planar {length_planar:.3f}, corner {length_corner:.4f} um")
print(f"corner A = {A_corner:.4f}, upper bound = {A_bound:.4f}")
print(f"corner largest eigenvalue = {rho_corner:.4f}")
print(f"corner hole integral = {Jp_corner:.4f}, hole gain = {Mp_corner:.4f}")
print(f"corner own breakdown: {V_corner_bd:.1f} V at peak {E_corner_bd/100:.3f} MV/cm")
print(f"exchange-rule estimate of that peak = {E_rule/100:.3f} MV/cm")
print(f"window of ring fraction: f_low = {f_low:.4f}, f_high = {f_high:.4f}")
print(f"ring-voltage margin f_high/f = {f_high/f0:.3f}")
for R, (V, E) in zip(radii, table):
    print(f"radius {R:.2f} um: corner breakdown {V:.1f} V, peak {E/100:.3f} MV/cm")
print(f"dead space for {threshold_eV:.1f} eV: planar {dead_planar:.1f}, corner {dead_corner:.1f} nm")
print(f"dead space/effective length: planar {dead_planar/length_planar/1e3:.4f}, "
      f"corner {dead_corner/length_corner/1e3:.4f}")
print(f"tunnelling inputs: gap {gap_eV:.1f} eV, mass {mass_ratio:.1f} electron masses")
print(f"tunnelling exponent at corner = {action:.2f}, probability = {np.exp(-action):.1e}")
print(f"interface charge {sheet_cm2:.0e} /cm2: field scale {E_sheet/100:.3f} MV/cm")
print(f"b raised by factor {hot:.2f}: planar breakdown {V_hot:.1f} V, corner A {A_hot:.4f}")
print(f"corner b lowered to 0.80 of its value: corner A = {A_aniso:.4f}")
print(f"corner b factor at which verdict flips = {flip:.4f}")
print("every check passed")
```

Output:

```
hole coefficient a_p = 3.0e+06 /cm, electron a_n = 5.0e+05 /cm
common b = 17.0 MV/cm; ratio kappa = 0.1667
donors = 1.0e+16 /cm3, relative permittivity = 10.0
drift layer = 20.0 um, corner radius = 0.50 um
field slope g = 0.1810 MV/cm per um
breakdown value A_star = 2.1501
test profile, counted gains: electrons 1.1016, holes 3.3098
test profile, integral gains: electrons 1.1016, holes 3.3098
planar breakdown voltage = 2439.5 V
planar peak field = 2.971 MV/cm, depletion width = 16.42 um
planar largest eigenvalue at breakdown = 1.0000
ring fraction f = 0.1429, ring voltage = 348.5 V
corner depletion radius = 4.697 um
corner peak field = 3.947 MV/cm, over planar = 1.328
peak hole coefficient: planar 0.982, corner 4.043 /um
effective length A/alpha: planar 2.188, corner 0.1114 um
corner A = 0.4505, upper bound = 0.4693
corner largest eigenvalue = 0.2095
corner hole integral = 0.3756, hole gain = 1.6015
corner own breakdown: 530.8 V at peak 5.514 MV/cm
exchange-rule estimate of that peak = 5.848 MV/cm
window of ring fraction: f_low = 0.0994, f_high = 0.2176
ring-voltage margin f_high/f = 1.523
radius 0.25 um: corner breakdown 386.0 V, peak 6.577 MV/cm
radius 0.50 um: corner breakdown 530.8 V, peak 5.514 MV/cm
radius 1.00 um: corner breakdown 723.4 V, peak 4.739 MV/cm
radius 2.00 um: corner breakdown 965.7 V, peak 4.167 MV/cm
dead space for 5.0 eV: planar 16.8, corner 12.7 nm
dead space/effective length: planar 0.0077, corner 0.1137
tunnelling inputs: gap 3.2 eV, mass 0.3 electron masses
tunnelling exponent at corner = 31.96, probability = 1.3e-14
interface charge 1e+12 /cm2: field scale 0.181 MV/cm
b raised by factor 1.05: planar breakdown 2654.8 V, corner A 0.4964
corner b lowered to 0.80 of its value: corner A = 1.3254
corner b factor at which verdict flips = 0.7135
every check passed
```
